# Thermal smearing of the tunnelling conductance of a breakdown constriction

After soft breakdown of a thin oxide, current flows through a narrow path that joins the two electrodes. Treat this path as a single conducting channel, spin included, which electrons cross elastically with transmission probability $D(\varepsilon)$. The energy $\varepsilon$ is measured from the common chemical potential $\mu$ of the unbiased electrodes. Over the energies that carry current,

$$D(\varepsilon)=D_0e^{a\varepsilon},\qquad a>0 .$$

The quantities $D_0$, $a$ and $\mu$ are held fixed while the temperature $T$ changes. The elementary charge is $e>0$ in prefactors and voltages, $k$ is Boltzmann's constant, and $s=akT$. Energies are in eV and lengths in nm, the natural units for an oxide.

**(a) Express the linear conductance through $D(\varepsilon)$, and find its zero-temperature value.**

*Solution.* Let the voltage $V$ move the two chemical potentials to $\pm eV/2$. With $f(\varepsilon)=1/(1+e^{\varepsilon/kT})$, the Landauer current is

$$I=\frac{2e}{h}\int D(\varepsilon)\left[f\!\left(\varepsilon-\tfrac{eV}{2}\right)-f\!\left(\varepsilon+\tfrac{eV}{2}\right)\right]d\varepsilon .$$

The factor 2 counts spin. To first order in $V$, $f(\varepsilon\mp eV/2)=f\mp(eV/2)f'$, so the bracket is $-eVf'$. A change of $D$ caused by the voltage would multiply a bracket already of order $V$, and so does not enter the linear conductance

$$G(T)=\frac{2e^2}{h}\int D(\varepsilon)\left(-\frac{df}{d\varepsilon}\right)d\varepsilon .$$

The weight $-f'$ has unit area and a width of a few $kT$. As $T\to0$ it selects $\varepsilon=0$, where $D=D_0$:

$$G(0)=\frac{2e^2}{h}D_0 .$$

**(b) Write $G(T)/G(0)$ as an integral that depends on $s$ alone. For which $s$ does it exist?**

*Solution.* Put $x=\varepsilon/kT$. Then $e^{a\varepsilon}=e^{sx}$ and $-f'(\varepsilon)\,d\varepsilon=e^x\,dx/(1+e^x)^2$, so

$$\frac{G(T)}{G(0)}=F(s)=\int_{-\infty}^{\infty}\frac{e^{sx}e^x}{(1+e^x)^2}\,dx .$$

For $x\to+\infty$ the integrand behaves as $e^{(s-1)x}$, and for $x\to-\infty$ as $e^{(s+1)x}$. With $s>0$ the lower end is harmless, and the upper end requires $s<1$. Physically, the number of thermally excited electrons must fall with energy faster than their transmission rises, $1/kT>a$.

**(c) Evaluate the integral for $0<s<1$.**

*Solution.* Since $e^x/(1+e^x)^2=-\dfrac{d}{dx}\dfrac{1}{1+e^x}$, integration by parts gives

$$F(s)=\left[-\frac{e^{sx}}{1+e^x}\right]_{-\infty}^{\infty}+sK(s),\qquad K(s)=\int_{-\infty}^{\infty}\frac{e^{sx}}{1+e^x}\,dx .$$

The boundary term vanishes at the upper end because $s<1$ and at the lower end because $s>0$.

To find $K$, integrate $e^{sz}/(1+e^z)$ anticlockwise around the rectangle with corners $\pm R$ and $\pm R+2\pi i$. On the right side the integrand is at most $e^{sR}/(e^R-1)$ in magnitude, and on the left side at most $e^{-sR}/(1-e^{-R})$. Both vanish as $R\to\infty$. On the upper side, $z=x+2\pi i$ leaves the denominator unchanged and multiplies the numerator by $e^{2\pi is}$. That side is traversed from right to left, so the contour integral tends to $K(1-e^{2\pi is})$.

The one enclosed pole is at $z=i\pi$. There the derivative of $1+e^z$ is $e^{i\pi}=-1$, so the residue is $-e^{i\pi s}$. The residue theorem gives

$$K\left(1-e^{2\pi is}\right)=-2\pi i\,e^{i\pi s}.$$

Divide by $e^{i\pi s}$. The left side becomes $K(e^{-i\pi s}-e^{i\pi s})=-2iK\sin\pi s$, hence $K=\pi/\sin\pi s$. Therefore

$$\boxed{G(T)=G(0)\,\frac{\pi akT}{\sin(\pi akT)},\qquad 0<akT<1 .}$$

**(d) Examine the limits $s\to0$ and $s\to1$, and find the energy at which most current flows.**

*Solution.* Let $y=\pi s$. From $\sin y/y=1-y^2/6+y^4/120-\dots$, inversion gives

$$\frac{y}{\sin y}=1+\frac{y^2}{6}+\left(\frac1{36}-\frac1{120}\right)y^4+\dots=1+\frac{(\pi akT)^2}{6}+\frac{7(\pi akT)^4}{360}+\dots$$

No linear term appears, because $-f'$ is even in $\varepsilon$. The rise is quadratic because an exponential gains more at $+\varepsilon$ than it loses at $-\varepsilon$.

Near $s=1$, $\sin\pi s=\sin\pi(1-s)\simeq\pi(1-s)$, so $F\simeq1/(1-s)$. To see where this growth comes from, write the integrand of (b) as $e^{sx}/[4\cosh^2(x/2)]$. Setting the derivative of its logarithm to zero gives $s-\tanh(x/2)=0$, so the current per unit energy peaks at

$$\varepsilon_{\rm peak}=2kT\,\mathrm{artanh}(akT).$$

The peak moves up without bound as $s\to1$. A real barrier has a top, so the formula must fail before $s$ reaches one.

**(e) Does the thermal factor survive at finite voltage?**

*Solution.* Assume now that $D(\varepsilon)$ keeps its form when energy is measured from the midpoint of the two chemical potentials, as when half the voltage drops at each end of the barrier and none inside it. A uniform field inside a parabolic barrier of height $\Phi$ would also raise its top above the midpoint, by $(eV)^2/16\Phi$, and so weaken the voltage dependence found below. From (c),

$$\int e^{a\varepsilon}f(\varepsilon)\,d\varepsilon=kT\,K(s)=\frac{kT\,F(s)}{s}=\frac{F(s)}{a}.$$

Shifting the integration variable by $\pm eV/2$ in the two terms of the current brings out factors $e^{\pm aeV/2}$. With $u=aeV/2$,

$$I=\frac{2e}{h}D_0\frac{F(s)}{a}\left(e^{u}-e^{-u}\right)=G(0)\,F(s)\,V\,\frac{\sinh u}{u},$$

where the last step uses $1/a=eV/(2u)$. Temperature and voltage thus enter as separate factors. This holds while the exponential covers the whole energy window opened by the bias and the thermal tails beyond it that carry current.

**(f) Find $a$ and $D_0$ for a parabolic barrier of height $\Phi$ above $\mu$ and width $t$ at $\mu$, for an electron of mass $m$. When may its transmission be replaced by an exponential?**

*Solution.* The barrier is $U(z)=\Phi(1-4z^2/t^2)=\Phi-\tfrac12m\omega^2z^2$, so $\omega=(2/t)\sqrt{2\Phi/m}$. At energy $\varepsilon<\Phi$ the turning points are $\pm z_0$, with $z_0^2=2(\Phi-\varepsilon)/(m\omega^2)$. The WKB exponent contains the area of a half disc:

$$S=\frac2\hbar\int_{-z_0}^{z_0}m\omega\sqrt{z_0^2-z^2}\,dz=\frac{2m\omega}{\hbar}\,\frac{\pi z_0^2}{2}=\frac{2\pi(\Phi-\varepsilon)}{\hbar\omega}.$$

It is linear in energy. Hence $D=e^{-S}$ has the assumed form, with

$$a=\frac{2\pi}{\hbar\omega}=\frac{\pi t}{\hbar}\sqrt{\frac{m}{2\Phi}},\qquad D_0=e^{-a\Phi}.$$

The transmission near the top requires the wave equation. With $z=y\sqrt{\hbar/m\omega}$ and $q=(\varepsilon-\Phi)/\hbar\omega$ it reads $\psi''+(y^2+2q)\psi=0$. Far to the right the local wavenumber is $\sqrt{y^2+2q}\simeq y+q/y$, so the transmitted wave is $\psi\simeq y^{iq-1/2}e^{iy^2/2}$. Continue it to negative $y$ along a large arc $y=\rho e^{i\theta}$, with $\theta$ running from $0$ to $\pi$. Its magnitude contains $e^{-\rho^2\sin(2\theta)/2}$. In the first quadrant it is the decaying solution, which fixes it without admixture. In the second quadrant it is the growing one, so its coefficient is unaffected by any small admixture.

At $\theta=\pi$ the phase $y^2/2$ belongs to a wave moving left, which is the reflected wave. The continuation has multiplied the amplitude by $(e^{i\pi})^{iq-1/2}$, of magnitude $e^{-\pi q}$. The reflected flux is therefore $e^{-2\pi q}$ times the transmitted flux, and the two fractions add to one:

$$D(\varepsilon)=\frac1{1+e^{-2\pi q}}=\frac{1}{1+e^{a(\Phi-\varepsilon)}} .$$

This is exponential well below the top and saturates at one above it. Two conditions follow. The zero-temperature transmission must be small, $a\Phi\gg1$. The current distribution, which falls as $e^{-(1/kT-a)\varepsilon}$, must also have died out at the top:

$$\left(\frac1{kT}-a\right)\Phi\gg1 .$$

The second condition is stricter than $akT<1$.

**(g) What replaces the divergence when $akT$ reaches and passes one?**

*Solution.* Take the saturating $D$ first at $akT=1$. With $v=e^x$ and $A=e^{a\Phi}$,

$$\frac{G}{2e^2/h}=\int_0^\infty\frac{v\,dv}{(v+A)(1+v)^2}.$$

Partial fractions turn the integrand into

$$\frac{A}{(A-1)^2}\left[\frac1{1+v}-\frac1{v+A}\right]-\frac{1}{(A-1)(1+v)^2}.$$

The bracket integrates to $\ln A=a\Phi$ and $1/(1+v)^2$ integrates to one, so

$$\frac{G}{2e^2/h}=\frac{A\,a\Phi}{(A-1)^2}-\frac1{A-1}\simeq(a\Phi-1)\,e^{-a\Phi}\qquad(A\gg1).$$

The conductance is finite, about $a\Phi-1$ times its zero-temperature value.

For $akT>1$, integrate the formula of (a) by parts to get $G=(2e^2/h)\int D'f\,d\varepsilon$. The boundary terms vanish because $D\to0$ below and $f\to0$ above. With $w=a(\varepsilon-\Phi)$, $D'd\varepsilon=e^w\,dw/(1+e^w)^2$, which is concentrated at the barrier top. If the top lies many $kT$ above $\mu$, then $f\simeq e^{-\varepsilon/kT}=e^{-\Phi/kT}e^{-w/s}$ there. The remaining integral is that of (b) with $s$ replaced by $-1/s$. It is even in its argument, as $w\to-w$ shows, and it converges because $1/s<1$. Thus

$$G\simeq\frac{2e^2}{h}\,e^{-\Phi/kT}\,\frac{\pi/akT}{\sin(\pi/akT)},\qquad \left(a-\frac1{kT}\right)\Phi\gg1,\quad \Phi\gg kT .$$

The point $akT=1$ therefore marks the change from tunnelling near $\mu$ to activated passage near the top.

**(h) Evaluate the result for a soft-breakdown path in SiO$_2$ with $\Phi=0.7$ eV, $t=1.5$ nm and $m=0.5$ electron masses.**

*Solution.* Assume first that the parabola continues far below $\mu$; part (i) examines this. It has $\hbar\omega=0.616$ eV, so $a=2\pi/0.616\ \mathrm{eV}=10.2\ \mathrm{eV}^{-1}$, or 278 per hartree. Then $a\Phi=7.14$ and $D_0=e^{-7.14}=7.9\times10^{-4}$. With $2e^2/h=77.5\ \mu$S,

$$G(0)=77.5\ \mu\mathrm S\times7.9\times10^{-4}\approx61\ \mathrm{nS}.$$

At 300 K, $kT=25.85$ meV and $s=0.264$, so $\pi s=0.828$, $\sin\pi s=0.737$ and $F=1.12$.

| $T$ (K) | $akT$ | $F$ | $G$ (nS) |
|---|---|---|---|
| 77 | 0.068 | 1.01 | 62 |
| 200 | 0.176 | 1.05 | 65 |
| 300 | 0.264 | 1.12 | 69 |
| 400 | 0.352 | 1.24 | 76 |

The quadratic term alone would give 1.11 at 300 K and 1.20 at 400 K. The current peaks 14 meV above $\mu$ at 300 K and 25 meV above it at 400 K, far below the barrier top.

The value $akT=1$ would be reached at 1137 K, which is a formal temperature and not a condition of use. At 900 K, where $akT=0.79$, the formula gives $F=4.1$. Numerical quadrature with the saturating transmission gives $G(T)/G(0)=3.3$. Here $(1/kT-a)\Phi$ is only 1.9, so the second condition of (f) is violated although $akT<1$.

**(i) Which neglected effects matter at 300 K and 400 K?**

*Solution.* Let the electrodes be heavily doped n-type silicon with $\mu$ lying $E_F=0.10$ eV above the band edge at $T=0$. For a parabolic band with a density-of-states mass of 1.08 electron masses, this is a density of $1.6\times10^{20}\ \mathrm{cm^{-3}}$. The effects below are found one at a time. Percentages are relative to $F$ at the same temperature, and the first number refers to 300 K.

- Saturation of the transmission changes $G(T)/G(0)$ by $-0.04\,\%$ and $-0.1\,\%$.
- Removing the states below the band edge, with $\mu$ held at 0.10 eV, changes it by $-0.5\,\%$ and $-1.1\,\%$. This counts only the lost states. If the parabola is also cut off at the band edge, WKB becomes inaccurate. Solving the wave equation with a mass of 0.5 throughout gives $D_0=1.9\times10^{-3}$ and a slope of $14.5\ \mathrm{eV}^{-1}$ at $\mu$, which then varies with energy. The ratios $G(T)/G(0)$ remain close to $F$, at 1.13 and 1.24, but $G(0)$ itself is 2.4 times the value in (h). This closeness is particular to the mass 0.5 in the electrodes. Let the mass change abruptly where the parabola meets the band edge, with $\psi$ and $\psi'/m$ continuous. The transverse silicon mass 0.19 then gives 1.00 and 1.02, and the longitudinal mass 0.92 gives 1.25 and 1.47.
- A rectangular barrier has a WKB exponent proportional to $\sqrt{\Phi-\varepsilon}$. With the same height and the same slope $a$ at $\mu$, $\ln(D/D_0)=2a\Phi(1-\sqrt{1-\varepsilon/\Phi})=a\varepsilon+a\varepsilon^2/4\Phi+\dots$ below the top. Holding $D$ constant above the top, quadrature gives $+1.3\,\%$ and $+3.5\,\%$. This barrier is 2.4 nm wide, its $D_0$ is near $10^{-6}$, and these numbers omit the energy-dependent prefactor of abrupt walls. With the band edge 0.10 eV below $\mu$ and a mass of 0.5 throughout, the wave equation gives a slope of $18.8\ \mathrm{eV}^{-1}$ at $\mu$ and changes of $+18\,\%$ and $+34\,\%$.
- At a read voltage of 50 mV, $u=10.2\times0.025=0.255$, and the factor $\sinh u/u$ of (e) adds $1.1\,\%$ at either temperature. If the voltage instead drops uniformly across the barrier, WKB gives $0.9\,\%$, and fitting $\sinh u/u$ to the voltage dependence would put $a$ about 10 % too low. Both numbers assume that the parabola continues below the band edge. For the parabola cut off there, with each band edge moving with its electrode and half the voltage dropping abruptly at each end, the wave equation gives the opposite sign: $I/V$ falls by $1.6\,\%$ at 300 K and $1.4\,\%$ at 400 K. The factor $\sinh u/u$ then cannot be fitted at all.
- Since $a\propto\sqrt m$, a mass lower or higher by 20 % gives $F=1.10$ or 1.15 at 300 K, and 1.18 or 1.29 at 400 K. The same changes multiply $D_0$ by 2.1 or 0.51.

Two further effects also change the ratio $G(T)/G(0)$ strongly, and for the exponential transmission the first of them removes more than half of the thermal rise. At fixed electron density, $\mu$ falls as the silicon warms. Solving $\int_0^\infty\sqrt E\,f(E-\mu)\,dE=\tfrac23E_F^{3/2}$ numerically, with $E$ and $\mu$ now measured from the band edge, gives shifts of $-6.2$ and $-11.6$ meV. If the barrier stays fixed to the band edge, a shift $\delta\mu$ multiplies $D_0$ by $e^{a\delta\mu}$, which is 0.94 and 0.89. The net ratios to $G(0)$ are then 1.06 and 1.10, instead of 1.12 and 1.24. For the parabola cut off at the band edge they are 1.04 and 1.07 with a mass of 0.5 throughout, 0.95 and 0.92 with an electrode mass of 0.19, and 1.13 and 1.23 with 0.92.

The barrier height may also drift. A rigid drop of 0.1 meV/K from 0 K, a trial value and not a measured one, multiplies the conductance by $e^{10.2\times0.03}=1.36$ at 300 K and by 1.50 at 400 K. A drop of $\ln(1.124)/a=11.5$ meV would imitate the whole thermal factor at 300 K.

These parameters are rough values for a soft-breakdown path. The height of 0.7 eV describes the damaged path and lies far below the roughly 3 eV barrier between silicon and intact SiO$_2$. A hard-breakdown path with conductance near or above $2e^2/h$ lies outside the exponential regime. The assumption most exposed in a device is a path unchanged by temperature: by the estimates above, modest shifts alter $G$ by as much as $F$ does or more. Inelastic passage through defects would add its own temperature dependence, which is not estimated here. A measured rise of 12 % between low temperature and 300 K would therefore not by itself establish thermal smearing. That needs an independent value of $a$, for example from the voltage dependence in (e) where its assumptions hold (they fail for the parabola cut off at the band edge), a bound on the drift of the barrier relative to $\mu$, and a check that the matching to the electrodes leaves the transmission exponential.

Numbers in the example were calculated in double precision.
